# Joyce-Dixon expansion of the Fermi level in a parabolic band: a numerical check

```python
"""Reduced Fermi level of an ideal parabolic band as a series in u = n/Nc.

Result under test:
    eta = ln(u) + u/sqrt(8) + (3/16 - sqrt(3)/9) u^2 + ...
eta = (E_F - Ec)/(kB T), z = exp(eta), n = electron density,
Nc = 2 (m kB T / (2 pi hbar^2))^(3/2), A_m = coefficient of u^m.
Direct inversion of the Fermi integral serves as the independent reference.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, zeta

mp.mp.dps = 200
STEP = 0.01
T_GRID = np.arange(0.0, 14.0, STEP)   # t = sqrt(x), x = energy/(kB T)


def density_ratio(eta, kane=0.0):
    """n/Nc by trapezoid quadrature; kane = nonparabolicity times kB T."""
    x = T_GRID**2
    states = x * np.sqrt(1 + kane * x) * (1 + 2 * kane * x)
    return 4 / np.sqrt(np.pi) * STEP * np.sum(states * expit(eta - x))


def invert(u, kane=0.0):
    return brentq(lambda e: density_ratio(e, kane) - u, -20, 60,
                  xtol=1e-14, rtol=1e-14)


def reverted_coefficients(order):
    """A_m = (1/m) [z^m] (u(z)/z)^(-m), by the power-series recurrence."""
    c = [(-1)**j / mp.mpf(j + 1)**mp.mpf('1.5') for j in range(order + 1)]
    result = [mp.mpf(0)]
    for m in range(1, order + 1):
        b = [mp.mpf(1)]
        for k in range(1, m + 1):
            b.append(sum((-m * j - (k - j)) * c[j] * b[k - j]
                         for j in range(1, k + 1)) / k)
        result.append(b[m] / m)
    return result


A_mp = reverted_coefficients(80)
A = np.array([float(a) for a in A_mp])


def eta_series(u, order):
    return np.log(u) + sum(A[m] * u**m for m in range(1, order + 1))


# Quadrature against adaptive integration and against the fugacity series
adaptive = 2 / np.sqrt(np.pi) * quad(
    lambda x: np.sqrt(x) * expit(2.0 - x), 0, 80, epsabs=1e-11, limit=300)[0]
assert abs(adaptive - density_ratio(2.0)) < 1e-7


def fugacity_sum(eta, terms):
    k = np.arange(1, terms + 1)
    return np.sum((-1.0)**(k + 1) * np.exp(k * eta) / k**1.5)


assert abs(fugacity_sum(-0.5, 100) - density_ratio(-0.5)) < 1e-11
u_edge = (1 - 1 / np.sqrt(2)) * zeta(1.5)
assert abs(u_edge - density_ratio(0.0)) < 1e-11
assert abs(fugacity_sum(1.0, 40) - density_ratio(1.0)) > 1e6

# First two coefficients from quadrature data only
first = 1 / np.sqrt(8)
second = 3 / 16 - np.sqrt(3) / 9
u_fit = np.linspace(0.1, 1.0, 6)
data = np.array([(invert(u) - np.log(u)) / u for u in u_fit])
fit = np.polyfit(u_fit, data, 5)[::-1]
assert abs(fit[0] - first) < 1e-7
assert abs(fit[1] - second) < 1e-6
assert abs(A[1] - first) < 1e-14 and abs(A[2] - second) < 1e-14

# The reverted series works where the fugacity series diverges
error_40 = abs(eta_series(6.0, 40) - invert(6.0))
assert invert(6.0) > 0 and error_40 < 1e-8
radius = 1 / max(float(abs(A_mp[m])**(mp.mpf(1) / m)) for m in range(61, 81))

print("Coefficients (dimensionless)")
print(f"A1 = {A[1]:.8f}, from quadrature fit {fit[0]:.8f}")
print(f"A2 = {A[2]:.8f}, from quadrature fit {fit[1]:.8f}")
print(f"A3 = {A[3]:.6e}, A4 = {A[4]:.6e}")
print(f"u at z = 1: {u_edge:.5f}")
print(f"40-order error in eta at u = 6: {error_40:.1e}")
print(f"root-test radius estimate, orders 61-80: u = {radius:.1f}")
print("u, direct eta, then errors with 0, 1, 2, 4 corrections")
for u in (0.1, 1.0, 3.0, 5.0, 10.0):
    direct = invert(u)
    errs = [eta_series(u, order) - direct for order in (0, 1, 2, 4)]
    print(f"{u:5.1f} {direct:9.5f} " + " ".join(f"{e:10.2e}" for e in errs))

# Heavily doped n-type GaAs, rough typical parameters
kB, hbar, e = const.k, const.hbar, const.e
mass_ratio, mass_L, gap_eV, offset_L_eV, eps_r = 0.067, 0.56, 1.42, 0.29, 12.9
mass = mass_ratio * const.m_e
density = 2e18 * 1e6                  # m^-3
eps = eps_r * const.epsilon_0


def band_density(T, m):
    return 2 * (m * kB * T / (2 * np.pi * hbar**2))**1.5


T = 300.0
kT = kB * T
kT_meV = kT / e * 1e3
Nc = band_density(T, mass)
u = density / Nc
eta = invert(u)

# Density recovered from the predicted Fermi level by counting k states in SI
k = np.linspace(0, np.sqrt(2 * mass * 80 * kT) / hbar, 4001)
E_F = kT * eta_series(u, 40)
occupation = expit((E_F - hbar**2 * k**2 / (2 * mass)) / kT)
counted = np.trapezoid(k**2 * occupation, k) / np.pi**2 \
    if hasattr(np, "trapezoid") else np.trapz(k**2 * occupation, k) / np.pi**2
assert abs(counted / density - 1) < 1e-7

print("Example: n-type GaAs, rough typical parameters")
print(f"T = {T:.0f} K, mass = {mass_ratio} m0, n = {density/1e6:.2e} cm^-3")
print(f"kB T = {kT_meV:.3f} meV, Nc = {Nc/1e6:.4e} cm^-3, u = {u:.4f}")
print(f"ln u = {np.log(u):.5f}, A1 u = {A[1]*u:.5f}, A2 u^2 = {A[2]*u**2:.5f}")
print(f"A3 u^3 = {A[3]*u**3:.5f}, A4 u^4 = {A[4]*u**4:.5f}")
for order in (0, 1, 2, 4):
    value = eta_series(u, order)
    print(f"{order} corrections: eta = {value:.5f}, "
          f"E_F-Ec = {value*kT_meV:.3f} meV")
print(f"direct inversion: eta = {eta:.5f}, E_F-Ec = {eta*kT_meV:.3f} meV")
print(f"density recounted in k space: {counted/1e6:.6e} cm^-3")
print(f"charge-state factor z/u = {np.exp(eta)/u:.3f}")

# Degeneracy factor n d(eta)/dn: finite difference against the series
d = 1e-4
du_deta = (density_ratio(eta + d) - density_ratio(eta - d)) / (2 * d)
factor = u / du_deta
factor_series = 1 + sum(m * A[m] * u**m for m in range(1, 41))
assert abs(factor - factor_series) < 1e-6
print(f"n d(eta)/dn = {factor:.4f}, series {factor_series:.4f}")

# Sizes of effects outside the ideal parabolic band
kane_per_eV = (1 - mass_ratio)**2 / gap_eV
eta_kane = invert(u, kane_per_eV * kT / e)
exchange = e**2 / (2 * np.pi**2 * eps) * np.sum(
    0.5 * (occupation[1:] + occupation[:-1]) * np.diff(k))
screening = np.sqrt(eps * kT / (e**2 * Nc * du_deta))
# integral over space of (exp(-r/screening)/r)^2, with r in screening lengths
square = 4 * np.pi * screening * quad(lambda r: np.exp(-2 * r), 0, np.inf)[0]
rms = e**2 / (4 * np.pi * eps) * np.sqrt(density * square)
bohr = 4 * np.pi * eps * hbar**2 / (mass * e**2)


def share_L(temperature):
    """L-valley density over Gamma density at the single-band Fermi level."""
    level = invert(density / band_density(temperature, mass))
    depth = offset_L_eV * e / (kB * temperature)
    return (band_density(temperature, mass_L * const.m_e)
            * density_ratio(level - depth) / density)


print("Neglected effects")
print(f"inputs: gap {gap_eV} eV, eps_r {eps_r}, L offset {offset_L_eV} eV")
print(f"L mass {mass_L} m0, Kane parameter {kane_per_eV:.3f} 1/eV")
print(f"nonparabolic shift of E_F: {(eta_kane-eta)*kT_meV:.2f} meV")
print(f"unscreened exchange shift at k=0: {-exchange/e*1e3:.1f} meV")
print(f"screening length: {screening*1e9:.2f} nm")
print(f"rms random-donor potential: {rms/e*1e3:.1f} meV")
print(f"donor Bohr radius: {bohr*1e9:.2f} nm")
print(f"Mott parameter n^(1/3) a_B: {density**(1/3)*bohr:.2f}")
print(f"L/Gamma density at 300 K: {100*share_L(300.0):.3f} %")
print(f"L/Gamma density at 400 K: {100*share_L(400.0):.3f} %")
u_hot = density / band_density(400.0, mass)
hot_meV = kB * 400.0 / e * 1e3
print(f"400 K: u = {u_hot:.4f}, direct E_F-Ec = {invert(u_hot)*hot_meV:.3f} meV")
print(f"400 K, 2 corrections: {eta_series(u_hot, 2)*hot_meV:.3f} meV")
print(f"2-correction error at 300 K: "
      f"{(eta_series(u, 2)-eta)*kT_meV:.3f} meV")

print("finished without a failed check")
```

It prints:

```
Coefficients (dimensionless)
A1 = 0.35355339, from quadrature fit 0.35355339
A2 = -0.00495009, from quadrature fit -0.00495009
A3 = 1.483858e-04, A4 = -4.425630e-06
u at z = 1: 0.76515
40-order error in eta at u = 6: 1.3e-15
root-test radius estimate, orders 61-80: u = 20.0
u, direct eta, then errors with 0, 1, 2, 4 corrections
  0.1  -2.26728  -3.53e-02   4.94e-05  -1.48e-07  -1.01e-12
  1.0   0.34875  -3.49e-01   4.81e-03  -1.44e-04  -1.00e-07
  3.0   2.11839  -1.02e+00   4.09e-02  -3.67e-03  -2.39e-05
  5.0   3.26954  -1.66e+00   1.08e-01  -1.61e-02  -3.01e-04
 10.0   5.45625  -3.15e+00   3.82e-01  -1.13e-01  -9.01e-03
Example: n-type GaAs, rough typical parameters
T = 300 K, mass = 0.067 m0, n = 2.00e+18 cm^-3
kB T = 25.852 meV, Nc = 4.3520e+17 cm^-3, u = 4.5956
ln u = 1.52511, A1 u = 1.62480, A2 u^2 = -0.10455
A3 u^3 = 0.01440, A4 u^4 = -0.00197
0 corrections: eta = 1.52511, E_F-Ec = 39.427 meV
1 corrections: eta = 3.14991, E_F-Ec = 81.431 meV
2 corrections: eta = 3.04537, E_F-Ec = 78.729 meV
4 corrections: eta = 3.05779, E_F-Ec = 79.050 meV
direct inversion: eta = 3.05799, E_F-Ec = 79.055 meV
density recounted in k space: 2.000000e+18 cm^-3
charge-state factor z/u = 4.632
n d(eta)/dn = 2.4520, series 2.4520
Neglected effects
inputs: gap 1.42 eV, eps_r 12.9, L offset 0.29 eV
L mass 0.56 m0, Kane parameter 0.613 1/eV
nonparabolic shift of E_F: -6.01 meV
unscreened exchange shift at k=0: -25.2 meV
screening length: 4.75 nm
rms random-donor potential: 27.3 meV
donor Bohr radius: 10.19 nm
Mott parameter n^(1/3) a_B: 1.28
L/Gamma density at 300 K: 0.150 %
L/Gamma density at 400 K: 1.478 %
400 K: u = 2.9850, direct E_F-Ec = 72.676 meV
400 K, 2 corrections: 72.552 meV
2-correction error at 300 K: -0.326 meV
finished without a failed check
```
